# A Second-Order Minimax Optimizer for Dirac-Fock with Proper Root Selection

## The physical situation

An atom described by the Dirac-Coulomb operator in a finite basis has two families of one-particle spinors. Electronic spinors lie near or above zero energy, once the rest energy is subtracted. Positronic spinors lie near or below $-2c^2$. A Dirac-Fock determinant fills the lowest electronic spinors and leaves the positronic ones empty, although they lie far lower.

Mixing a positronic spinor from near the top of its family into an occupied one with small amplitude $\delta$ therefore changes the energy by about $-2c^2\delta^2$; deeper positronic spinors lower it further. With $2c^2=37558\,E_h$ and $\delta=0.02$ this is $-15\,E_h$, more than the total energy of beryllium. An optimizer that goes downhill in every direction leaves the electronic problem. The wanted state is a saddle point, and a second-order method must know which directions go up, which go down, and which augmented-Hessian root represents that choice.

The scheme below treats a closed-shell determinant in a kinetically balanced basis, with a point nucleus and the instantaneous Coulomb interaction. Hartree atomic units are used. "Minimax" is meant locally: the energy is a maximum in the positronic rotations and, after their elimination, a minimum in the electronic ones. The final Hessian decides whether this holds.

## Energy to second order

Occupied spinors are $i,j$, virtual spinors $a,b$, and general spinors $p,q,r,s$. The integral $(pq|rs)$ has $p^\dagger q$ on electron 1 and $r^\dagger s$ on electron 2. With the density matrix $D$ of the occupied spinors,

$$E=\mathrm{tr}\,hD+\tfrac12\mathrm{tr}\,D\,G[D],\qquad G_{pq}[D]=\sum_{rs}\big[(pq|rs)-(ps|rq)\big]D_{sr},$$

and $F=h+G[D]$. Rotations that preserve orthonormality are $C'=C\,e^{X}$, where in occupied-virtual blocks

$$X=\begin{pmatrix}0&-x^\dagger\\x&0\end{pmatrix},\qquad D_0=\begin{pmatrix}1&0\\0&0\end{pmatrix}.$$

Occupied-occupied and virtual-virtual rotations leave $D$ unchanged and are omitted. Expanding $e^XD_0e^{-X}$ gives

$$D_1=[X,D_0]=\begin{pmatrix}0&x^\dagger\\x&0\end{pmatrix},\qquad D_2=\tfrac12[X,D_1]=\begin{pmatrix}-x^\dagger x&0\\0&xx^\dagger\end{pmatrix}.$$

Because $\mathrm{tr}\,D\,G[D']$ is symmetric in its two densities, the energy change to second order is

$$\Delta E=\mathrm{tr}\,FD_1+\mathrm{tr}\,FD_2+\tfrac12\mathrm{tr}\,D_1G[D_1].$$

The first term is $2\,\mathrm{Re}\sum F_{ai}^*x_{ai}$. The second is

$$\sum x_{ai}^*F_{ab}x_{bi}-\sum x_{ai}^*F_{ji}x_{aj}.$$

In the third, each factor $D_1$ is either $x$ or $x^*$. The two mixed products are equal after relabelling, which cancels the factor $\tfrac12$. The $x^*x^*$ and $xx$ products are complex conjugates, so half their sum is a real part. Hence

$$\Delta E=2\,\mathrm{Re}\sum F_{ai}^*x_{ai}+x^\dagger Ax+\mathrm{Re}(x^\dagger Bx^*),$$
$$A_{ai,bj}=\delta_{ij}F_{ab}-\delta_{ab}F_{ji}+(ai|jb)-(ab|ji),$$
$$B_{ai,bj}=(ai|bj)-(aj|bi).$$

Set $x=u+iv$ and $y=(u,v)$. Since $A$ is Hermitian, its imaginary part is antisymmetric and contributes $-2u^T(\mathrm{Im}A)v$. Since $B$ is symmetric, its imaginary part contributes $+2u^T(\mathrm{Im}B)v$, and its real part enters with opposite signs for $u$ and $v$. Comparing with $g^Ty+\tfrac12y^THy$ gives

$$g=2\begin{pmatrix}\mathrm{Re}F_{vo}\\\mathrm{Im}F_{vo}\end{pmatrix},\qquad H=2\begin{pmatrix}\mathrm{Re}(A+B)&\mathrm{Im}(B-A)\\\mathrm{Im}(A+B)&\mathrm{Re}(A-B)\end{pmatrix}.$$

For Be, random unit directions have curvatures $649.81\,E_h$ (electronic) and $-75918.87\,E_h$ (positronic). Finite differences of the energy reproduce both, and also the largest singular value of the coupling between the two blocks.

## Partition and elimination

At each reference point, $F$ is diagonalized within the virtual space and the spinors are split at $-c^2$, in the middle of the gap. This prevents an old partition from mixing the two families. The vector $y$ splits into an electronic part $e$ and a positronic part $p$. The leading diagonal elements of $H_{pp}$ are $2(\varepsilon_a-F_{ii})$. For positronic spinors near $-2c^2$ they are roughly $-4c^2=-75115\,E_h$. Binding of the occupied spinor raises them, while positronic energies below $-2c^2$ lower them. The second effect can be large: with the tight functions used for Sn$^{46+}$ below, the lowest elements are nearly ten times $-4c^2$.

For fixed $e$, the quadratic model is stationary in $p$ when $g_p+H_{pe}e+H_{pp}p=0$:

$$p=-H_{pp}^{-1}(g_p+H_{pe}e).$$

This is the Newton step, and it is a maximum of the model if $H_{pp}$ is negative definite. Substituting it leaves $-\tfrac12(g_p+H_{pe}e)^TH_{pp}^{-1}(g_p+H_{pe}e)$ from the terms containing $p$. Expanding the square and adding the electronic terms gives

$$q(e)=\tfrac12\gamma+\tilde g^Te+\tfrac12e^T\tilde He,\qquad\gamma=-g_p^TH_{pp}^{-1}g_p\ge0,$$
$$\tilde g=g_e-H_{ep}H_{pp}^{-1}g_p,\qquad\tilde H=H_{ee}-H_{ep}H_{pp}^{-1}H_{pe}.$$

The constant $\tfrac12\gamma$ is the predicted rise from removing positronic contamination. The correction to $H_{ee}$ is positive semidefinite, so positronic relaxation stiffens the electronic problem. It is small here. For Sn$^{46+}$, its largest eigenvalue among rotations into the six lowest electronic virtual spinors is $2.490\times10^{-3}\,E_h$, and energy differences with and without positronic relaxation give the same value. The lowest eigenvalue of $\tilde H$ in this s-only basis is $427\,E_h$.

## The restricted electronic step

The reduced problem is a minimization, so its proper root is the lowest one of

$$\begin{pmatrix}0&\alpha\tilde g^T\\\alpha\tilde g&\tilde H\end{pmatrix}\begin{pmatrix}1\\\alpha s\end{pmatrix}=\mu\begin{pmatrix}1\\\alpha s\end{pmatrix}.$$

The rows read

$$\mu=\alpha^2\tilde g^Ts,\qquad(\tilde H-\mu)s=-\tilde g.$$

The lowest eigenvalue cannot exceed the corner element, so $\mu\le0$. By interlacing it cannot exceed the lowest eigenvalue $\lambda_1$ of $\tilde H$ either, so $\tilde H-\mu$ is positive semidefinite even where $\tilde H$ is indefinite.

For $\mu$ below both zero and $\lambda_1$, with $\tilde g_k$ the gradient components along the eigenvectors of $\tilde H$,

$$\alpha^2=\frac{-\mu}{\sum_k\tilde g_k^2/(\lambda_k-\mu)},\qquad|s|^2=\sum_k\frac{\tilde g_k^2}{(\lambda_k-\mu)^2}.$$

As $\mu$ falls, the numerator of $\alpha^2$ grows and its denominator shrinks, while $|s|$ decreases. If the free step at $\alpha=1$ exceeds the radius $R$, one value $\alpha>1$ therefore gives $|s|=R$. In practice one solves for $\mu$ by bisection.

This step minimizes the model $m(e)=\tilde g^Te+\tfrac12e^T\tilde He$ within its own length. Write $m$ as $\tilde g^Te+\tfrac12e^T(\tilde H-\mu)e$ plus $\tfrac12\mu|e|^2$. The first part is stationary at $s$, so

$$m(e)-m(s)=\tfrac12(e-s)^T(\tilde H-\mu)(e-s)+\tfrac12\mu\,(|e|^2-|s|^2).$$

Both terms are nonnegative when $|e|\le|s|$.

At the Be starting point the free step has length 0.652 and $\mu=-4.13\,E_h$. Restriction to 0.200 requires $\alpha=4.10$ and $\mu=-26.66\,E_h$. Then $\tilde g^Ts=-26.66/4.10^2=-1.59\,E_h$. With $|\tilde g|\approx8.08\,E_h$, steepest descent of the same length would give $-1.62\,E_h$, so the shortened step points almost along the negative gradient. In the opposite limit, $\tilde g\to0$ with $\tilde H$ positive definite, $\mu$ is quadratic in $\tilde g$, and the step differs from $-\tilde H^{-1}\tilde g$ at third order. The method becomes Newton's.

## Which root of the full matrix?

An existing code may diagonalize the full augmented Hessian $L$, with all rotations present. Let $n_p$ be the number of real positronic parameters. Eigenvalue interlacing for two principal submatrices gives

$$\lambda_{n_p}(L)\le\lambda_{\max}(H_{pp}),\qquad\lambda_{n_p+1}(L)\ge\lambda_1(L_{ee}),$$

where $L_{ee}$ is the augmented Hessian of the electronic block alone. If $\lambda_1(L_{ee})>\lambda_{\max}(H_{pp})$, there are $n_p$ positronic roots, then a gap, then the electronic roots. Root $n_p+1$ is then the candidate. If also $g_p=0$, the submatrix on the reference and positronic components has $n_p$ negative eigenvalues and one zero, so interlacing gives $\lambda_{n_p+1}(L)\le0$, as a downhill electronic step requires.

For Be, $n_p=144$, and there are 112 electronic parameters. At the relaxed start, roots 144 and 145 are $-75108.42$ and $-4.1302\,E_h$. The latter agrees with the reduced problem to the printed precision. The two constructions are not identical, because the full root uses $(H_{pp}-\mu)^{-1}$ instead of $H_{pp}^{-1}$, a relative change of order $|\mu|/4c^2$.

The lowest root of $L$ is $-78941.59\,E_h$, and its step is positronic to the printed precision. A step of length 0.1 along it changes the energy by $-393.39\,E_h$. The quadratic estimate is $-\tfrac12\times78941.59\times0.01=-394.7\,E_h$; replacing $0.01$ by $\sin^2 0.1$, as for rotation in a single plane, gives $-393.4\,E_h$. This is variational collapse caused by choosing the wrong root.

### When counting is not enough

Suppose $g_p\ne0$. Eliminating $p$ from the full equations at $\alpha=1$, and neglecting $\mu$ beside $H_{pp}$, gives

$$\mu=\gamma+\tilde g^Ts,\qquad(\tilde H-\mu)s=-\tilde g.$$

The corner is now $\gamma$ instead of zero. Since $\mu$ still cannot exceed $\lambda_1(\tilde H)$, a large $\gamma$ must be balanced by a large negative $\tilde g^Ts$, and

$$|s|\ge\frac{\gamma-\mu}{|\tilde g|}.$$

This is only a lower bound. The second equation also gives $|s|\le|\tilde g|/(\lambda_1-\mu)$ for $\mu<\lambda_1$, so the step can be far longer when $\mu$ lies almost on $\lambda_1$. The root has the right number and the wrong content: its reference component is small, and dividing by it gives an enormous step.

To show this, the converged Be spinors were displaced by an electronic rotation of norm 0.05 and a positronic one of norm 0.02. The estimate $|g_p|\approx4c^2\times0.02$ gives $\gamma\approx4c^2\times0.02^2=30.05\,E_h$; the computed value is $30.04\,E_h$. Root $n_p+1$ has $\mu=+1.92\,E_h$ and an electronic step of length 2559. After elimination, with the corner set to zero, $\mu=-0.020\,E_h$ and the length is 0.033.

Even that step uses a distorted curvature. An admixture $x_p$ in the occupied spinors changes their Fock matrix by about $-2c^2x_p^\dagger x_p$, and $-F_{ji}$ enters the electronic Hessian. The bound $\mu\le\lambda_1(\tilde H)$ shows that the lowest curvature is at least about $1.9\,E_h$ here, against $0.520\,E_h$ at the solution. Positronic rotations should therefore be relaxed before an electronic step is computed.

## Merit function and pseudocode

The raw energy is a reliable measure of progress only when positronic contamination is negligible, since contamination lowers it. After every trial, positronic Newton steps are repeated until $F_{po}=0$. The positronic virtual spinors are then eigenvectors of the complete $F$, and the occupied spinors lie in the positive-energy space of their own Fock operator. Energies of such relaxed points are compared through

$$\rho=\frac{E_{\rm new}-E_{\rm old}}{m(s)}.$$

The model stops at second order, so $m(s)$ is a local prediction, not an identity.

```
relax(C):
  repeat
    build F; diagonalize it in the virtual space
    split virtuals at -c^2; build g, H
    if |g_p| < tol_p: return C, E, g, H
    C <- rotate(C, e = 0, p = -Hpp^-1 g_p)

R <- 0.4;  state <- relax(C_start)
while |g_e| > tol_e:
  form gt, Ht
  (s, mu) <- lowest augmented root, alpha = 1
  if |s| > R: find mu below that root with |s| = R
  p <- -Hpp^-1 (g_p + Hpe s)
  trial <- relax(rotate(C, e = s, p))
  rho <- (E_trial - E) / m(s)
  tiny <- |m(s)| < 1e-8
  accept if E_trial < E or tiny
  if not tiny:
    if rho < 0.25: R <- |s|/2
    else if rho > 0.75 and |s| = R: R <- min(1.5 R, 1)
```

The threshold for tiny predicted changes is in $E_h$. It guards against rounding, which can spoil $\rho$ when the energy change approaches machine precision. The inner loop needs an iteration limit, and $H_{pp}$ should be checked for negative definiteness.

## Worked example: Be and Sn$^{46+}$

Both systems are $1s^22s^2$, each with nine even-tempered s-type Gaussians and all Coulomb integrals over large and small components. The start takes bare-nucleus spinors, mixes the occupied ones randomly with low electronic virtuals (norm 0.6), and adds positronic contamination (norm 0.02).

The raw Be energy is then $-26.46\,E_h$, far below the solution. Positronic Newton steps raise it by $14.58\,E_h$ to $-11.89\,E_h$, close to the simple estimate of $15\,E_h$. The electronic iterations follow, with energies in $E_h$ taken before each step:

| Step | $E$ | $\lvert g_e\rvert$ | $\lvert s\rvert$ | $\alpha$ | $\rho$ |
|---|---|---|---|---|---|
| 1 | −11.885307 | 8.08 | 0.400 | 1.716 | 0.933 |
| 2 | −13.930857 | 2.53 | 0.600 | 1.172 | 0.843 |
| 3 | −14.526294 | 0.324 | 0.341 | 1.000 | 0.905 |
| 4 | −14.572660 | 1.08e−2 | 1.12e−2 | 1.000 | 1.001 |
| 5 | −14.572714 | 1.55e−5 | 1.91e−5 | 1.000 | 1.000 |

The third row, for which the numerical output gives $\mu=-0.0918\,E_h$, can be checked by hand. Multiplying $(\tilde H-\mu)s=-\tilde g$ by $s^T$ gives $s^T\tilde Hs=-\tilde g^Ts+\mu|s|^2$. At $\alpha=1$, where $\tilde g^Ts=\mu$, the predicted change is

$$m(s)=\tfrac12\mu(1+|s|^2)=-\tfrac12(0.0918)(1+0.341^2)=-0.0512\,E_h.$$

The actual change is $-0.0464\,E_h$, hence $\rho=0.905$. The last two step lengths satisfy $1.91\times10^{-5}/(1.12\times10^{-2})^2\approx0.15$, consistent with quadratic convergence, though one pair of steps does not establish the order.

The converged Be energy is $-14.57271\,E_h$. A separate self-consistent calculation by Fock diagonalization agrees to $10^{-7}\,E_h$. The final Hessian has 144 negative and 112 positive eigenvalues, matching the positronic and electronic parameter counts. The highest negative one is $-75107\,E_h$, and the lowest of $\tilde H$ is $0.520\,E_h$. This lowest value belongs to the basis, not to the atom. In the nonrelativistic limit, where the same nine s functions also give 0.520, sixteen s functions give 0.367, and adding p functions makes it negative (see the last section).

Sn$^{46+}$ converges in four steps, one of them restricted, to $-3156.34\,E_h$, with the same Hessian signature and the same level of agreement. Its highest negative eigenvalue is $-73154\,E_h$, and the lowest of $\tilde H$ is $427\,E_h$. In this basis the ratio of these scales falls from about $1.4\times10^5$ in Be to 171. Both lowest curvatures refer to s→s rotations only. The $2s$ and $2p_{1/2}$ levels are degenerate for the bare nucleus, so a basis with p functions contains much softer rotations, and the ratio is not a property of the ion. The separation remains clear here, but it should be checked rather than assumed.

Agreement between two solvers in one basis says nothing about basis error. For the bare-nucleus 1s level, the basis misses the Dirac formula by $0.0020\,E_h$ in Be and $0.48\,E_h$ in Sn, relative errors of $2.5\times10^{-4}$ and $3.7\times10^{-4}$. The total energies move more: with 20 to 27 s functions they fall to $-14.5759\,E_h$ for Be and about $-3159.99\,E_h$ for Sn$^{46+}$, shifts of $0.0032$ and $3.6\,E_h$. Correlation, the Breit interaction, quantum electrodynamic corrections and finite nuclear size are also left out.

## Cost

Let $N$ be the number of basis spinors, $N_o$ the number occupied and $N_v$ the number virtual. Explicit storage of the integrals scales as $N^4$, their first contraction with occupied spinors as $N_oN^4$, and dense linear algebra on the rotations as $(N_oN_v)^3$. This suits small problems.

For larger ones the Hessian need not be formed. Collecting the terms of $Ax+Bx^*$ gives

$$\sigma_{ai}=\sum_bF_{ab}x_{bi}-\sum_jx_{aj}F_{ji}+G_{ai}[D_1],\qquad Hy=2\begin{pmatrix}\mathrm{Re}\,\sigma\\\mathrm{Im}\,\sigma\end{pmatrix}.$$

Each product thus costs one two-electron build with the density $D_1$. The positronic equation can be solved iteratively, with $2(\varepsilon_a-F_{ii})$ as preconditioner, inside each application of $\tilde H$. The outer eigenproblem then asks for a lowest root, not for the interior root $n_p+1$ of a large matrix.

## Stability and failure modes

**Hard case.** A symmetric start can have zero gradient along the lowest mode of $\tilde H$. If that mode lies below the coupled roots, the lowest augmented vector has no reference component, and $s$ cannot be obtained by division. Skipping to a coupled root preserves the symmetry but may lead to an electronic saddle. The random start used here breaks the symmetry. Alternatively, when $\lambda_1<0$ and the remaining solution at $\mu=\lambda_1$ is shorter than $R$, add enough of the lowest eigenvector to reach length $R$. The identity for $m(e)-m(s)$ still proves minimality.

**Excess contamination.** Positronic Newton steps are local and have no radius. If $H_{pp}$ is not negative definite, the elimination is not a maximization. If no clear gap surrounds $-c^2$, the partition itself is ambiguous. Newton steps can fail even before either sign appears. For mixing by an angle $\theta$ in a single plane, the energy varies roughly as $-2c^2\sin^2\theta$, and a Newton step takes $\theta$ to $\theta-\tfrac12\tan2\theta$. This lies farther from zero than $\theta$ once $\theta$ exceeds about 0.58, although the curvature stays negative up to $\pi/4$. The sign of $H_{pp}$ should therefore be checked after relaxation as well. Possible remedies are a better start, such as bare-nucleus spinors, or a length limit on steps that still go uphill in $p$.

**Limited variational space.** A positive definite $\tilde H$ establishes a local minimum among the rotations present. The s-only basis can represent the closed s shells, but it cannot reveal an instability towards p functions. For Be this instability is real in the nonrelativistic limit: adding four p functions to the nine s functions turns the lowest curvature from $0.520$ to $-0.016\,E_h$, and a spin-polarized determinant with $2s$-$2p$ mixing lies about $2\times10^{-4}\,E_h$ lower. The closed-shell Be state found above is shown to be a minimax point only among s rotations. Nor does the Hessian exclude another, lower electronic minimum.

The remaining digits are in the numerical output.

## Computed values

```
speed of light = 137.035999 a.u.; 2c^2 = 37557.73 Eh; 4c^2 = 75115.46 Eh
basis: 9 s exponents, Be 0.06*3.2^k, Sn46+ 30*3.6^k (k=0..8), bohr^-2
Be bare-nucleus 1s: basis -7.99966 Eh, Dirac formula -8.00170 Eh
Sn bare-nucleus 1s: basis -1294.14382 Eh, Dirac formula -1294.62615 Eh
electronic curvature, random direction: formula 649.8095, finite difference 649.8095 Eh
positronic curvature, random direction: formula -75918.8670, finite difference -75918.8670 Eh
largest e-p coupling: formula 0.146951, finite difference 0.146951 Eh
Be start: raw energy -26.462314 Eh, after positronic Newton -11.885307 Eh
real parameters: positronic 144, electronic 112
full roots: 1st -78941.59, n_p-th -75108.42, (n_p+1)-th -4.13021975 Eh
top of H_pp -75108.42 Eh; lowest root after elimination -4.13021975 Eh
1st full root: positronic weight 1.000000; step 0.1 changes E by -393.39 Eh
free step 0.65214; restricted to 0.20000: alpha 4.10098, mu -26.65906 Eh
Be: it  E/Eh  |g_e|/Eh  |step|  mu/Eh  alpha  actual/predicted  accepted
  1 -11.885306521 8.08e+00 4.00e-01 -8.78e+00 1.716 0.933 yes
  2 -13.930856513 2.53e+00 6.00e-01 -1.30e+00 1.172 0.843 yes
  3 -14.526293922 3.24e-01 3.41e-01 -9.18e-02 1.000 0.905 yes
  4 -14.572660314 1.08e-02 1.12e-02 -1.08e-04 1.000 1.001 yes
  5 -14.572714145 1.55e-05 1.91e-05 -2.78e-10 1.000 1.000 yes
Be: E -14.57271415 Eh, diagonalization SCF -14.57271415 Eh, 5 steps, 2 restricted
Be: final |g_e| 3.5e-11 Eh; Hessian 144 negative, 112 positive
Be: highest negative -75106.58 Eh, lowest of reduced Hessian 0.520159 Eh; last step/previous^2 0.153
Sn46+: E -3156.34065592 Eh, diagonalization SCF -3156.34065592 Eh, 4 steps, 1 restricted
Sn46+: final |g_e| 1.6e-09 Eh; Hessian 144 negative, 112 positive
Sn46+: highest negative -73154.17 Eh, lowest of reduced Hessian 427.110655 Eh; last step/previous^2 0.013
Be displaced (e 0.05, p 0.02): corner gamma 30.0418 Eh
  full root n_p+1: mu 1.91737 Eh, electronic step 2.559e+03
  after elimination: mu -0.02000 Eh, electronic step 0.03345
Sn46+ curvature from positronic relaxation: formula 2.4902e-03, from energies 2.4901e-03 Eh
```
